# Image-force lowering and reverse current in a silicon Schottky diode

## Problem

A metal contact on uniformly doped n-type silicon forms a Schottky barrier. The attraction between an electron and the charge it induces on the metal lowers the barrier by 22 meV when the total band bending in the silicon is 0.5 eV. The bending is then raised to 8 eV by reverse bias, with temperature, doping and bare barrier held fixed.

1. What is the lowering at 8 eV?
2. By what factor does the thermionic saturation current change at 300 K?
3. What doping do the data imply, and which neglected effects could change the answers?

"Band bending" means the whole electron-energy drop across the depletion layer: the zero-bias bending plus the reverse bias. If 0.5 eV is the zero-bias value, 8 eV corresponds to 7.5 V of reverse bias. The case of 8 V applied on top of the 0.5 eV is treated separately below.

The algebra uses atomic units, $e=m_e=\hbar=4\pi\varepsilon_0=1$. The symbol $T$ stands for the thermal energy $kT$, $\psi$ is the band bending as an electron energy, $N$ the donor density and $\kappa$ the relative permittivity. The metal is an ideal plane at $x=0$, and the silicon fills $x>0$. The same $\kappa$ is used for the depletion field and for the image force.

## First estimate by scaling

Let $F$ be the magnitude of the force with which the depletion field pushes an electron away from the metal. Over a distance $x$ it lowers the electron's energy by $Fx$. The image attraction is of order $1/(\kappa x)$. The barrier top lies where the two are comparable:

$$Fx\sim\frac{1}{\kappa x}\quad\Rightarrow\quad x\sim\frac{1}{\sqrt{\kappa F}},\qquad \Delta\sim Fx\sim\sqrt{\frac{F}{\kappa}} .$$

The donors in a layer of width $W$ produce a force $F\sim NW/\kappa$, and the bending is $\psi\sim FW$. Eliminating $W=\kappa F/N$ gives $\psi\sim\kappa F^2/N$, so

$$F\sim\sqrt{\frac{N\psi}{\kappa}},\qquad \Delta\sim\left(\frac{N\psi}{\kappa^3}\right)^{1/4}.$$

The bending grows by a factor 16, and $16^{1/4}=2$. The estimate therefore puts the lowering at 44 meV. The additional 22 meV is close to the thermal energy, 25.85 meV, so the current should grow by a factor near $e\approx2.7$.

The unknown numerical coefficients cancel from the ratio of lowerings. They do not cancel when the doping is inferred from the 22 meV, and for that the full solution is needed.

## Solution

### The image energy

Consider an electron, charge $-1$, at distance $d$ from the metal. The metal surface must be an equipotential. A fictitious charge $+1$ at $x=-d$ achieves this: every point of the plane $x=0$ is equally far from the two charges, so their potentials cancel there. In the silicon this pair gives the correct potential, reduced by $1/\kappa$.

The charges are $2d$ apart, so the force on the electron is

$$f(d)=-\frac{1}{\kappa(2d)^2}=-\frac{1}{4\kappa d^2},$$

the minus sign meaning towards the metal. With zero energy at infinity,

$$U_{\rm im}(x)=\int_x^\infty f(s)\,ds=-\frac{1}{4\kappa}\int_x^\infty\frac{ds}{s^2}=-\frac{1}{4\kappa x}.$$

This is half the interaction energy $-1/(2\kappa x)$ of two independent charges at separation $2x$. The difference arises because the image moves as the electron moves.

### The depletion field

In the depletion approximation, all mobile electrons are absent for $0<x<W$, and the silicon is neutral beyond $W$. The charge density $+N$ gives an electrostatic potential with second derivative $-4\pi N/\kappa$. The electron energy has the opposite sign, so

$$U''=\frac{4\pi N}{\kappa}.$$

Both $U$ and $U'$ vanish at $x=W$. Integrating twice gives

$$U(x)=\frac{2\pi N}{\kappa}(W-x)^2 .$$

The condition $U(0)=\psi$ fixes the width, and the slope at the contact gives the force:

$$W^2=\frac{\kappa\psi}{2\pi N},\qquad F=-U'(0)=\frac{4\pi NW}{\kappa}=\frac{2\psi}{W}.$$

The last equality uses $2\pi N/\kappa=\psi/W^2$. Squaring and inserting $W^2$,

$$F^2=\frac{4\psi^2}{W^2}=\frac{8\pi N\psi}{\kappa}.$$

### The barrier top

Expanding the parabola and adding the image energy gives

$$U(x)=\psi-Fx+\frac{Fx^2}{2W}-\frac{1}{4\kappa x}.$$

Close to the contact, $x\ll W$, and the quadratic term can first be dropped. The maximum satisfies

$$-F+\frac{1}{4\kappa x_m^2}=0\quad\Rightarrow\quad x_m=\frac{1}{2\sqrt{\kappa F}} .$$

The second derivative there, $-1/(2\kappa x_m^3)$, is negative, so this is a maximum. The lowering is the amount by which the top lies below $\psi$:

$$\Delta=Fx_m+\frac{1}{4\kappa x_m}
=\frac12\sqrt{\frac F\kappa}+\frac12\sqrt{\frac F\kappa}
=\sqrt{\frac F\kappa}.$$

The depletion field and the image attraction contribute equally. Inserting $F^2$ gives the fourth-root law,

$$\Delta^4=\frac{F^2}{\kappa^2}=\frac{8\pi N\psi}{\kappa^3}.$$

The dropped term raises the top. Since the slope vanishes at the maximum, its first-order effect is its value at $x_m$:

$$\frac{Fx_m^2}{2W}=(Fx_m)\frac{x_m}{2W}=\frac{\Delta}{2}\,\frac{x_m}{2W}=\Delta\,\frac{x_m}{4W}.$$

The fourth-root law thus holds to leading order in $x_m/W$.

### The thermionic current

Electrons emitted by the metal enter silicon states at the barrier top. Let $\varphi$ be the bare barrier measured from the metal's Fermi level. A state with wave vector $\mathbf k$ relative to its valley minimum has energy

$$E=\varphi-\Delta+\frac{k_x^2}{2m_x}+\frac{k_y^2}{2m_y}+\frac{k_z^2}{2m_z}.$$

For $\varphi-\Delta\gg T$ its occupation is $e^{-E/T}$. Counting two spins and multiplying by the velocity $k_x/m_x$, the flux from one valley is

$$J_v=\frac{2}{(2\pi)^3}\int_0^\infty dk_x\int_{-\infty}^{\infty}dk_y\int_{-\infty}^{\infty}dk_z\,\frac{k_x}{m_x}e^{-E/T}.$$

The $k_x$ integral equals $T$, and the other two equal $\sqrt{2\pi m_yT}$ and $\sqrt{2\pi m_zT}$. Therefore

$$J_v=\frac{2}{8\pi^3}\,T\,(2\pi T)\sqrt{m_ym_z}\;e^{-(\varphi-\Delta)/T}
=\frac{\sqrt{m_ym_z}\,T^2}{2\pi^2}e^{-(\varphi-\Delta)/T}.$$

Silicon has six valleys. For a (100) contact, two have their heavy axis along the normal and contribute $m_t$ each. The other four contribute $\sqrt{m_tm_l}$ each. The sum is

$$J=\frac{m_RT^2}{2\pi^2}e^{-(\varphi-\Delta)/T},\qquad m_R=2m_t+4\sqrt{m_tm_l}.$$

This is the one-way current, which is what "saturation current" means here. At zero bias an equal flux from the silicon cancels it. Under reverse bias $V$, taken as an energy, the opposing flux is smaller by $e^{-V/T}$. The net reverse current is then $J(1-e^{-V/T})$, which at 7.5 V is practically $J$.

### Answers for the diode

With subscripts 1 and 2 for bending 0.5 and 8 eV, the common doping and permittivity cancel:

$$\frac{\Delta_2}{\Delta_1}=\left(\frac{8}{0.5}\right)^{1/4}=2,\qquad \Delta_2=44\ \text{meV}.$$

The prefactor and the bare barrier cancel from the current ratio:

$$\frac{J_2}{J_1}=e^{(\Delta_2-\Delta_1)/T}=e^{22.00/25.85}=e^{0.851}=2.34 .$$

The thermionic saturation current rises about 2.3 times.

The doping follows from $N=\kappa^3\Delta_1^4/(8\pi\psi_1)$. With the assumed value $\kappa=11.7$, and with the energies converted at 27.211 eV per atomic unit,

$$N=\frac{(11.7)^3(8.085\times10^{-4})^4}{8\pi(0.018375)}=1.48\times10^{-9}$$

per cubic bohr. Dividing by the volume of a cubic bohr, $1.482\times10^{-25}\ \text{cm}^3$, gives $N=1.0\times10^{16}\ \text{cm}^{-3}$.

The depletion width at 0.5 eV is 254.3 nm. The contact force is $2(0.5\ \text{eV})/(254.3\ \text{nm})$, a field of 0.0393 MV/cm. At 8 eV both width and field are four times larger: 1017 nm and 0.157 MV/cm. The barrier top moves from 2.80 nm (28.0 angstrom) to 1.40 nm (14.0 angstrom) from the metal.

If 0.5 eV is the zero-bias bending, the bare barrier follows too. It equals the bending plus the distance $\zeta$ from the bulk Fermi level to the conduction-band edge. Integrating the Boltzmann occupation over six valleys and two spins gives $N=N_ce^{-\zeta/T}$, with

$$N_c=12\sqrt{m_t^2m_l}\left(\frac{T}{2\pi}\right)^{3/2}.$$

For $m_t=0.19$ and $m_l=0.98$, $\zeta=0.205$ eV and $\varphi=0.705$ eV. The saturation current density rises from $7.5\times10^{-5}$ to $1.76\times10^{-4}$ A/cm².

## Comparison

Scaling gives the ratio of lowerings correctly because both states obey the same power law. It gives the absolute lowering poorly. Its missing coefficient is $(8\pi)^{1/4}=2.24$, so at the same doping it would predict $22/2.24=9.8$ meV. Used in reverse, it would overestimate the doping by $8\pi\approx25$, since the fourth power magnifies the error.

For the current, the estimate replaced $22/25.85$ by one. The resulting factor 2.7 is 16% above the model's 2.34.

A numerical search for the maximum on the full parabolic profile gives lowerings of 21.94 and 43.98 meV. The small deficit at 0.5 eV agrees with the curvature term: $x_m/(4W)=2.797/(4\times254.3)=0.0027$, or 0.06 meV. The ratio becomes 2.005. A numerical integration of the electron flux over momentum, using these barriers, gives a current ratio of 2.346.

### A different bias and small changes of bias

If 8 V of reverse bias is added to 0.5 eV, the bending is 8.5 eV. The lowering then grows by $17^{1/4}=2.03$ and the thermionic current by 2.40.

For a small change of bending, $\Delta\propto\psi^{1/4}$ gives $d\Delta/d\ln\psi=\Delta/4$, and hence

$$\frac{d\ln J}{d\ln\psi}=\frac{\Delta}{4T}.$$

This is 0.21 at 0.5 eV and 0.43 at 8 eV. A 1% increase of bending thus raises the current by about 0.2% in the first state and 0.4% in the second. In this model the "saturation" current keeps rising with reverse bias, and no single power law describes it.

With the two lowerings held fixed, temperature enters the ratio through $T$ in the exponent. The thermionic factor is 2.78 at 250 K, 2.07 at 350 K and 1.89 at 400 K.

## Where the model falls short

### Electrons at the depletion edge

The edge of the depletion layer is not sharp. With Boltzmann electrons included,

$$U''=\frac{4\pi N}{\kappa}\left(1-e^{-U/T}\right).$$

Multiplying by $U'$ and integrating from the neutral bulk, where $U=U'=0$, gives

$$\frac{U'^2}{2}=\frac{4\pi N}{\kappa}\left(U-T+Te^{-U/T}\right).$$

At the contact the exponential is negligible, so $F^2=8\pi N(\psi-T)/\kappa$. The thermal energy matters more at the smaller bending. If the lowering at 0.5 eV is kept at 22 meV, the lowering grows by 2.03 and the current by 2.39. The inferred doping rises by the factor $\psi_1/(\psi_1-T)$ to $1.05\times10^{16}\ \text{cm}^{-3}$. Since $N\propto\kappa^3$, taking $\kappa=11.9$ instead of 11.7 would raise it by another 5%.

### Tunnelling

An electron slightly below the top can tunnel, and one slightly above it can be reflected. Near the top the barrier is an inverted parabola with frequency $\omega$, where

$$\omega^2=\frac{|U''(x_m)|}{m}=\frac{1}{2\kappa m x_m^3}=\frac{4\kappa^{1/2}F^{3/2}}{m}.$$

The last step uses $x_m^3=1/[8(\kappa F)^{3/2}]$. Here $m$ is the mass along the normal. A fourfold field raises $\omega$ by $4^{3/4}=2.8$: the barrier becomes thinner and tunnelling easier.

For energy $E$, a semiclassical estimate of the transmission is

$$D=\frac{1}{1+e^{2S}},\qquad S=\int\sqrt{2m(U-E)}\,dx$$

below the top, with the integral taken between the turning points. At energy $\epsilon$ above the top, the parabolic form $D=1/(1+e^{-2\pi\epsilon/\omega})$ is used. The thermionic current is multiplied by

$$Q=\frac1T\int D(E)\,e^{-(E-E_{\rm top})/T}\,dE .$$

Averaged over the valleys with their weights in $m_R$, $Q$ is 1.04 at 0.5 eV and 1.45 at 8 eV. Most of the increase comes from the four valleys with the light mass along the normal, for which $Q$ rises from 1.05 to 1.53. The ratio of total emission currents becomes

$$2.342\times\frac{1.453}{1.044}=3.26 .$$

The factor 2.3 therefore describes classical thermionic emission alone. Tunnelling leaves the doubling of the lowering intact but raises the current factor, to about 3.3 in this semiclassical estimate. The estimate is rough, because the barrier top is narrower than the electron's wavelength. For the light mass the thermal wavelength is about 10 nm and the image Bohr radius $4\kappa/m_t$ is 13 nm, both larger than $x_m$. At 8 eV, $\omega$ is 95 meV, more than twice the lowering. The formula also omits reflection at the metal itself. The wave equation can be integrated directly, with the image potential cut off 2 to 8 bohr from the surface and the solution matched there to a plane wave in the metal, keeping the wave function and its slope divided by the mass continuous. For a normal velocity in the metal between 0.15 and 0.9 atomic units, $Q$ lies between 0.3 and 1.0 at 0.5 eV and between 0.5 and 1.9 at 8 eV, and the current factor between 3.5 and 4.8. A strong mismatch, with velocity 3, gives 3.2 to 3.8. The factor exceeds 2.3 in all these cases, but its size depends on the interface.

### Transport through the depletion layer

The current formula assumes that emitted electrons do not return. Suppose instead that they drift away at a finite velocity $v_D$. Let $n_0$ be the density at the top in equilibrium with the metal, and $n$ the actual density. Emission minus return gives $J=v_R(n_0-n)$, and drift gives $J=v_Dn$. Eliminating $n$,

$$J=v_Rn_0\,\frac{v_D}{v_D+v_R},\qquad v_R=\frac{m_RT^2}{2\pi^2N_c}.$$

Here $v_R=5.0\times10^6$ cm/s. The drift velocity is estimated from the contact field with a rough mobility of 1200 cm²/Vs and a rough saturation velocity of $10^7$ cm/s, joined by $v_D=\mu\mathcal E/(1+\mu\mathcal E/v_{\rm sat})$, where $\mathcal E$ is the field. The last factor in $J$ is then 0.62 at 0.5 eV and 0.65 at 8 eV, and the ratio changes to 2.46. This probably overstates the loss. The potential energy falls by $T$ below the top within about 9 nm and 2.5 nm in the two states, somewhat more than $T/F=6.6$ and 1.6 nm because the top is rounded. This is much shorter than the mean free path of about 40 nm implied by the mobility for a mass of 0.26, so a saturated drift velocity is not established there. With the unsaturated $v_D=\mu\mathcal E$ the factors are 0.90 and 0.97 and the ratio is 2.52. These velocities, $4.7\times10^7$ and $1.9\times10^8$ cm/s, exceed the thermal speed and are formal. Diffusion over the rounded top replaces $v_D$ by the diffusion constant divided by $\int e^{-(E_{\rm top}-U)/T}dx$, taken from $x_m$ outward. It gives 0.88 and 0.96 and a ratio of 2.57, with velocities of $3.5\times10^7$ and $1.3\times10^8$ cm/s that are formal in the same way. Electron trajectories can also be followed, with mass 0.26 and isotropic scattering at the constant collision time or constant mean free path implied by the mobility. If 30% of the collisions emit a 60 meV phonon when the energy allows, the factors are 0.84 to 0.87 and 0.93 to 0.96 and the ratio is near 2.6. About half or more of the returning electrons travel farther than $T/F$ before they turn back. With purely elastic scattering there is no unique answer, because an electron that keeps its energy can return from any depth. As the depth at which it counts as collected goes from 30 to 500 nm, the ratio goes from 2.5 to 3.0 for a constant collision time and from 2.6 to 3.7 for a constant mean free path. The upper values only illustrate the trend. A depth of 500 nm lies beyond the depletion layer at 0.5 eV, and at 8 eV the electron has gained about 6 eV there, far outside the range of elastic scattering in a parabolic band. Returning electrons thus raise the ratio, to about 2.5 or 2.6 in the drift, diffusion and phonon-loss models, and by more if energy loss is slow. This correction should not simply be multiplied by the tunnelling factor, because tunnelling also changes the exchange of electrons at the contact.

### Comparison with real diodes

A barrier near 0.7 eV is within the rough range of silicide contacts on n-type silicon. In such contacts the bare barrier need not stay fixed: interface charge can lower it by an amount $\alpha\mathcal E$ linear in the field. With an assumed $\alpha$ of 1.5 to 3 nm, the change of field here adds 18 to 35 meV and a further factor 2 to 4 in the current, as large as the image effect itself. The permittivity and masses are rough typical values. The prefactor $m_R/(2\pi^2)$ corresponds to a Richardson constant of 253 A/cm²K², about twice the effective value near 110 usually quoted for n-type silicon. The absolute current densities, unlike the classical ratio, are therefore uncertain by a factor of two or more. With rough silicon parameters, the electrons' ionization probability per unit length, integrated over the depletion layer, is 0.003 at 8 eV, so avalanche multiplication is negligible. Thermal generation in the depletion layer adds a current density of about the electron charge times $n_iW/\tau$. With an assumed intrinsic density $n_i=10^{10}\ \text{cm}^{-3}$ and an assumed lifetime $\tau=10^{-6}$ s, this is about $1.6\times10^{-7}$ A/cm² at 8 eV, roughly 0.1% of the thermionic current. A shorter lifetime raises it in inverse proportion. These estimates concern a plane contact. Real contacts can break that assumption at their edges, where the field is higher. If the local field at 8 eV were doubled, the lowering there would be $44\sqrt2=62$ meV, and the local thermionic current density would rise by a further factor $e^{18.2/25.85}=2.0$. This classical figure understates the rise. At that field $\omega$ for the light mass is 160 meV, close to $2\pi T$, and with tunnelling the factor is about 4 in the semiclassical estimate and 5.5 to 7.3 from the wave equation. If the doubled field extended over the same width, the ionization integral would grow from 0.003 to about 0.25. The donors are also discrete, with a mean spacing of 46 nm, much larger than $x_m$. The field can therefore vary along the contact, an effect not evaluated here.

## Numbers as computed

```
Temperature: 300 K; kT: 25.85 meV
Relative permittivity: 11.7
Masses m_t, m_l: 0.19, 0.98 electron masses
Doping from 22 meV at 0.5 eV: 1.000e+16 cm^-3
-- Band bending: 0.5 eV
Contact field: 0.0393 MV/cm
Depletion width: 254.3 nm
Barrier-top distance: 2.797 nm = 27.97 angstrom
Lowering, formula: 22.00 meV
Lowering, full profile: 21.94 meV
Saturation current: 7.505e-05 A/cm2
Tunnelling factor, all valleys: 1.044
Tunnelling factor, m_t / m_l: 1.052 / 1.010
Drift-velocity factor: 0.622
-- Band bending: 8.0 eV
Contact field: 0.1573 MV/cm
Depletion width: 1017.1 nm
Barrier-top distance: 1.399 nm = 13.99 angstrom
Lowering, formula: 44.00 meV
Lowering, full profile: 43.98 meV
Saturation current: 1.758e-04 A/cm2
Tunnelling factor, all valleys: 1.453
Tunnelling factor, m_t / m_l: 1.532 / 1.094
Drift-velocity factor: 0.654
-- Main results and limits
Ratio of lowerings, formula: 2.0000
Ratio of lowerings, full profile: 2.0049
Current ratio, formula: 2.342
Current ratio, momentum integral: 2.346
Band edge above Fermi level in bulk: 0.205 eV
Bare barrier: 0.705 eV
Richardson mass factor: 2.106
With mobile tail: lowering x 2.025, current x 2.393
With 8.5 eV bending: lowering x 2.031, current x 2.404
Current ratio with tunnelling estimate: 3.26
Current ratio with drift factor only: 2.46
Rough mobility: 1200 cm2/Vs; v_sat: 1e+07 cm/s
Thermionic collection velocity: 5.02e+06 cm/s
Ionization integral at 8 eV: 3.0e-03
Rough n_i: 1e+10 cm^-3; lifetime: 1e-06 s
Generation current at 8 eV: 1.6e-07 A/cm2
Occupation at barrier top, 8 eV: 7.7e-12
Mean dopant spacing: 46.4 nm
Thermionic current ratio at 250 K: 2.777
Thermionic current ratio at 350 K: 2.074
Thermionic current ratio at 400 K: 1.893
```
